# Kulik levels and the Ishii sawtooth in a long ballistic SNS junction

## Model and statement

**The channel.** A normal layer fills $0<x<L$. A channel is one transverse mode with both spins, whose electrons move along $x$ with velocity $\sigma v$, $\sigma=\pm1$. The pair potential $\Delta(x)$ is $\Delta e^{i\varphi_1}$ for $x<0$, zero in the layer, and $\Delta e^{i\varphi_2}$ for $x>L$. The dispersion is linearised about the Fermi surface (Andreev approximation), with the same $v$ everywhere and no normal scattering.

**Signs and scales.** Let $e>0$ and $\varphi=\varphi_2-\varphi_1$. The current $I$ is $e$ times the electron flux along $+x$. Define

$$\xi=\frac{\hbar v}{\Delta},\qquad \tau=\frac{2L}{\hbar v},\qquad s=\frac{2\pi k_BTL}{\hbar v}.$$

The long-junction limit means $\xi/L\to0$ and $k_BT/\Delta\to0$ at fixed $s$.

**What is to be derived.** For any $L$, the levels with $|E|<\Delta$ obey

$$\frac{2EL}{\hbar v}-2\arccos\frac{E}{\Delta}-\sigma\varphi=2\pi n,\qquad n\in\mathbb Z.\tag{1}$$

In the long-junction limit a channel carries, at $T=0$, the $2\pi$-periodic sawtooth

$$I=\frac{ev}{\pi L}\,\varphi,\qquad|\varphi|<\pi.\tag{2}$$

For $s\gg1$, and hence for $\hbar v/L\ll k_BT\ll\Delta$, it carries

$$I=\frac{8ek_BT}{\hbar}\,e^{-2\pi k_BTL/\hbar v}\sin\varphi.\tag{3}$$

## Route A: wave functions and free energy

**Where the arccosine comes from.** The electron and hole amplitudes obey the Bogoliubov–de Gennes equation

$$\begin{pmatrix}-i\sigma\hbar v\,\partial_x&\Delta(x)\\ \Delta^*(x)&i\sigma\hbar v\,\partial_x\end{pmatrix}\begin{pmatrix}u\\w\end{pmatrix}=E\begin{pmatrix}u\\w\end{pmatrix}.$$

Put $E=\Delta\cos\gamma$ with $0<\gamma<\pi$. The solutions that decay into the banks, at the rate $\sin\gamma/\xi$, have $w/u=e^{-i\varphi_1+i\sigma\gamma}$ on the left and $w/u=e^{-i\varphi_2-i\sigma\gamma}$ on the right. In the layer $u\propto e^{i\sigma Ex/\hbar v}$ and $w\propto e^{-i\sigma Ex/\hbar v}$, so crossing it multiplies $w/u$ by $e^{-i\sigma\tau E}$. Continuity requires $e^{i(\tau E-2\gamma-\sigma\varphi)}=1$, which is (1). For $|E|\ll\Delta$, $\gamma\simeq\pi/2-E/\Delta$ gives the ladder

$$E\simeq\frac{\hbar v}{2(L+\xi)}\,\big[(2n+1)\pi+\sigma\varphi\big].$$

**Why the ladder is not enough.** In equilibrium $I=(2e/\hbar)\,\partial F/\partial\varphi$, where, apart from terms independent of $\varphi$,

$$F=-2k_BT\sum_{E>0}\ln\Big(2\cosh\frac{E}{2k_BT}\Big).$$

The sum covers both $\sigma$, and the prefactor 2 counts spin. By (1), a level contributes at $T=0$

$$-\frac{2e}{\hbar}\frac{\partial E}{\partial\varphi}=-\frac{\sigma ev}{L+\hbar v/\sqrt{\Delta^2-E^2}}.$$

Each low level thus carries about $\mp ev/L$, as much as the maximum of (2). A truncated sum depends on where it stops, so the whole spectrum must be counted, including the continuum.

**The continuum.** For $E>\Delta$ let $a=(E-\sqrt{E^2-\Delta^2})/\Delta$, the continuation of $e^{-i\gamma}$ through the upper half-plane. For $\sigma=+1$, bank $j$ supports a right-moving wave $(1,ae^{-i\varphi_j})$ and a left-moving wave $(ae^{i\varphi_j},1)$. Matching at both interfaces gives, for incidence from either side, the transmission amplitude

$$t_\sigma=\frac{(1-a^2)\,e^{i\tau E/2}}{1-ze^{-i\sigma\varphi}},\qquad z=a^2e^{i\tau E}.$$

The case $\sigma=-1$ follows from the reflection $x\to L-x$, which reverses $\varphi$. Unitarity of the scattering matrix $S$ gives $\arg\det S=2\arg t_\sigma$ up to a constant. The Friedel–Krein formula, $\delta\rho=(2\pi)^{-1}\partial_E\arg\det S$, then yields the phase-dependent density of states

$$\rho=-\frac1\pi\,\partial_E\operatorname{Im}\sum_\sigma\ln\big(1-ze^{-i\sigma\varphi}\big)=\frac2\pi\,\partial_E\sum_{m\ge1}\frac{\cos m\varphi}{m}\operatorname{Im}z^m.\tag{4}$$

**The same formula contains the levels.** Below the gap $|z|=1$, and $ze^{-i\sigma\varphi}=1$ is condition (1). At $E+i0$ the imaginary part of the logarithm drops by $\pi$ at each root. Equation (4) therefore gives a unit delta function per level, plus a background independent of $\varphi$.

**The current as a Fourier series.** Insert (4) into $F$ and integrate by parts. The boundary terms vanish, because $z(0)=-1$ is real and $|z|\simeq\Delta^2/4E^2$ at large $E$. Differentiating with respect to $\varphi$ gives

$$I=-\frac{4e}{\pi\hbar}\sum_{m\ge1}J_m\sin m\varphi,\qquad J_m=\operatorname{Im}\int_0^\infty z^m\tanh\frac{E}{2k_BT}\,dE.\tag{5}$$

**The gap supplies the cutoff.** Write $z^m=(-1)^mGe^{im\tau E}$. The factor $G=(-a^2)^m$ is a function of $E/\Delta$ with $G(0)=1$, $G(\infty)=0$ and an absolutely integrable derivative. Another integration by parts gives

$$J_m=\frac{(-1)^m}{m\tau}\operatorname{Re}\int_0^\infty e^{im\tau E}\,\partial_E\Big[G\tanh\frac{E}{2k_BT}\Big]dE.$$

The term containing $\partial_EG$ vanishes as $\tau\Delta=2L/\xi\to\infty$, by the Riemann–Lebesgue lemma. In the other term the derivative of the hyperbolic tangent confines $E$ to the order of $k_BT\ll\Delta$, where $G\to1$. With $y=E/2k_BT$ the integral becomes

$$\int_0^\infty\frac{\cos(2msy/\pi)}{\cosh^2y}\,dy=\frac{ms}{\sinh ms}.$$

Since $s=\pi\tau k_BT$, this gives $J_m=(-1)^m\pi k_BT/\sinh ms$ and

$$I=\frac{4ek_BT}{\hbar}\sum_{m\ge1}(-1)^{m+1}\frac{\sin m\varphi}{\sinh ms}.\tag{6}$$

**The two limits.** For $s\to0$, (6) becomes $(2ev/\pi L)\sum_m(-1)^{m+1}\sin(m\varphi)/m$. The sum is the Fourier series of $\varphi/2$ on $|\varphi|<\pi$, which proves (2). For $s\gg1$ the harmonics fall as $e^{-ms}$, and the first one is (3).

**The jump.** At $\varphi=\pi$ the level $n=0$, $\sigma=-1$ leaves the positive spectrum and the level $n=-1$, $\sigma=+1$ enters it. A contribution $+ev/L$ is replaced by $-ev/L$, which accounts for the drop of the sawtooth by $2ev/L$.

## Route B: Green function and local current

**Starting equations.** At the Matsubara frequencies $\omega=\omega_l=(2l+1)\pi k_BT$, $l\ge0$, measured as energies, the clean Eilenberger equations read

$$\sigma\hbar v\,\partial_xf=2\Delta(x)g-2\omega f,\qquad-\sigma\hbar v\,\partial_x\bar f=2\Delta^*(x)g-2\omega\bar f,$$

with $g^2+f\bar f=1$. Deep in the banks the functions take their bulk values, with $g=\omega/\sqrt{\omega^2+\Delta^2}$. The current is

$$I=\frac{2ek_BT}{\hbar}\sum_{l\ge0}\sum_\sigma\sigma\operatorname{Im}g_\sigma.$$

The prefactor is the product of 2 for spin, $ev$, the frequency weight $2\pi k_BT$, and the density of states $1/2\pi\hbar v$ per spin and direction.

**Decoupling.** Take $\sigma=+1$ and satisfy the normalisation by

$$f=\frac{2p}{1+pq},\qquad\bar f=\frac{2q}{1+pq},\qquad g=\frac{1-pq}{1+pq}.$$

The equations are then solved by two separate Riccati equations,

$$\hbar v\,\partial_xp=\Delta(x)-2\omega p-\Delta^*(x)p^2,\qquad-\hbar v\,\partial_xq=\Delta^*(x)-2\omega q-\Delta(x)q^2.$$

Their bulk solutions are $p=be^{i\varphi_j}$ and $q=be^{-i\varphi_j}$, where $b=e^{-\operatorname{arsinh}(\omega/\Delta)}$ is the positive root of $\Delta-2\omega b-\Delta b^2=0$.

**Which bank fixes which function.** A small deviation from the bulk value obeys $\hbar v\,\partial_x\delta p=-2\sqrt{\omega^2+\Delta^2}\,\delta p$. It grows towards $x\to-\infty$ and is excluded, so $p$ keeps its bulk value throughout the left bank. Likewise $q$ keeps its bulk value throughout the right bank. In the layer, therefore,

$$p=be^{i\varphi_1}e^{-2\omega x/\hbar v},\qquad q=be^{-i\varphi_2}e^{-2\omega(L-x)/\hbar v}.$$

The product $pq$ is independent of $x$. Reflection again supplies $\sigma=-1$, and

$$g_\sigma=\tanh\frac{\chi+i\sigma\varphi}{2},\qquad\chi(\omega)=\tau\omega+2\operatorname{arsinh}\frac\omega\Delta.\tag{7}$$

**The levels are the poles.** Continue $\omega\to-iE$. The poles of (7) lie at

$$\tau E+2\arcsin\frac E\Delta-\sigma\varphi=(2n+1)\pi.$$

Because $\arcsin(E/\Delta)=\pi/2-\arccos(E/\Delta)$, this is (1).

**The current at finite gap.** The imaginary part of (7) gives, for any $L$,

$$I=\frac{4ek_BT}{\hbar}\sum_{l\ge0}\frac{\sin\varphi}{\cosh\chi(\omega_l)+\cos\varphi}.\tag{8}$$

**The sawtooth, with a bound.** At $T=0$ the sum $2\pi k_BT\sum_l$ becomes $\int d\omega$, so

$$I=\frac{2e}{\pi\hbar}\int_0^\infty\frac{d\omega}{d\chi}\,\frac{\sin\varphi\;d\chi}{\cosh\chi+\cos\varphi},\qquad\frac{d\omega}{d\chi}=\frac{\hbar v/2}{L+\hbar v/\sqrt{\omega^2+\Delta^2}}.\tag{9}$$

The second factor of the integrand has the antiderivative $2\arctan[\tanh(\chi/2)\tan(\varphi/2)]$ and integrates to $\varphi$ for $|\varphi|<\pi$. The first lies between $\hbar v/2(L+\xi)$ and $\hbar v/2L$. For $0<\varphi<\pi$ the integrand is positive, whence

$$\frac{ev\varphi}{\pi(L+\xi)}<I<\frac{ev\varphi}{\pi L}.$$

As $I$ is odd in $\varphi$, this proves (2), with a relative error below $\xi/L$.

**The thermal limit.** Successive values of $\chi(\omega_l)$ differ by more than $2s$, and $\chi(\omega_0)>s$. For $s\gg1$ the term $l=0$ therefore gives (8) up to relative corrections of order $e^{-s}$:

$$I\simeq\frac{8ek_BT}{\hbar}\,b_0^2\,e^{-s}\sin\varphi,\qquad b_0^2=e^{-2\operatorname{arsinh}(\pi k_BT/\Delta)}.$$

For $k_BT/\Delta\to0$ the factor $b_0^2$ tends to 1, which proves (3).

**The routes agree at every $s$.** In the long-junction limit $\chi(\omega_l)\to(2l+1)s$. Expand

$$\frac{\sin\varphi}{\cosh\chi+\cos\varphi}=2\sum_{m\ge1}(-1)^{m+1}e^{-m\chi}\sin m\varphi$$

and use $\sum_le^{-m(2l+1)s}=1/(2\sinh ms)$. Then (8) turns into (6).

## From one channel to a sandwich

**The angular weight.** Model a clean sandwich of the Nb/Cu/Nb kind by planar layers sharing one spherical Fermi surface of radius $k_F$. A channel at angle $\theta$ to the normal has $v=v_F\mu$, with $\mu=\cos\theta$. The number of channels per area is $d^2k_\parallel/(2\pi)^2=(k_F^2/4\pi)\,2\mu\,d\mu$, so the current density is

$$j=\frac{k_F^2}{4\pi}\langle I\rangle,\qquad\langle I\rangle=2\int_0^1\mu\,I(v_F\mu)\,d\mu.$$

Since $\xi\propto\mu$ and $s=s_F/\mu$, with $s_F=2\pi k_BTL/\hbar v_F$, the conditions $L\gg\xi$ and $s\gg1$ hold for every channel if they hold at $\theta=0$. Averaging (2) and (3) gives, respectively,

$$\langle I\rangle=\frac{2ev_F}{3\pi L}\,\varphi,\qquad\langle I\rangle=\frac{16ek_BT}{\hbar}\,E_3(s_F)\sin\varphi,\tag{10}$$

where $E_3(s_F)=\int_0^1\mu e^{-s_F/\mu}d\mu$ is an exponential integral. The sawtooth keeps its shape. For large $s_F$, $E_3\simeq e^{-s_F}/s_F$, so the thermal current tends to $(8ev_F/\pi L)\,e^{-s_F}\sin\varphi$. The factor $T$ cancels because the contributing cone narrows as $1-\mu\sim1/s_F$.

**Numbers for the model.** Assume $v_F$ = 10⁶ m/s, $\Delta$ = 1.5 meV and $L$ = 10 µm; the results belong to this model, not to niobium or copper. At $\theta=0$, $L/\xi$ = 22.8, and the low levels of one direction are spaced by $\pi\hbar v_F/(L+\xi)$ = 0.198 meV. At $T$ = 1 K, $s_F$ = 8.23. The currents at $\varphi=\pi/2$ are:

| Case | Finite gap, (8) or (9) | Limit, (2), (3) or (10) |
|---|---|---|
| $\theta=0$, $T=0$ | 7.67 nA | 8.01 nA |
| $\theta=0$, $T$ = 1 K | 31.4 pA | 44.9 pA |
| Average, $T$ = 1 K | 5.71 pA | 8.17 pA |

In the last two rows the ratio of the columns is $b_0^2$ = 0.698. This factor depends on $k_BT/\Delta$ and is not removed by lengthening the junction.

## What each route assumes

**Both routes** take a linearised dispersion, equal Fermi velocities, no barriers, impurities or interactions in the layer, and zero vector potential. The banks are semi-infinite, and the step-shaped pair potential is prescribed, not determined self-consistently. The phase is static, and the occupations are thermal, with no constraint on fermion parity. The sandwich average applies these premises to every angle and takes the transverse momentum to be conserved.

**Route A** needs the free energy of independent quasiparticles, the relation $I=(2e/\hbar)\,\partial F/\partial\varphi$, and the Friedel–Krein formula to count the continuum. It obtains (1) without any premise about occupations. It takes the long-junction limit in (5) harmonic by harmonic.

**Route B** needs the Eilenberger equations with their normalisation, bulk boundary values and current formula. It uses neither a free energy nor a count of states, since (8) contains levels and continuum together. It obtains (1) by analytic continuation and (2) from a bound that holds at every $L/\xi$.